# The effective density that fixes a Fang-Howard electron gas

## Second derivation: one electron in the mean field, and a comparison

The electrons have areal density $N_s$ and lie beside an impenetrable wall at $z=0$. Depletion charge of areal density $N_d$ lies far behind them. The normal mass is $m$, and $K=e^2/\varepsilon$. The trial density is $\rho(z)=(b^3/2)z^2e^{-bz}$, with mean distance $3/b$ and kinetic energy $T=\hbar^2b^2/(8m)$. The fraction of electrons beyond $z$ is $S=e^{-x}(1+x+x^2/2)$, where $x=bz$, and $\int S^2dz=33/(16b)$. Minimizing the total energy gave $b^3=12mKN^*/\hbar^2$ with $N^*=N_d+\frac{11}{32}N_s$. In the example, $b=1.285\ \mathrm{nm^{-1}}$ and the total energy is 0.236 eV per electron.

The second derivation uses no total energy. It follows one electron in the mean potential of all the charges, and then requires that this electron be like the others.

### The mean potential

Let the other electrons have the trial density with parameter $c$, and write $S_c$ for the fraction of them beyond $z$. By Gauss's law, the potential energy $V(z)$ of the chosen electron has the slope

$$V'(z)=K\left[N_d+N_sS_c(z)\right].$$

Set $V(0)=0$. Integration from the wall gives, with $y=cz$,

$$V(z)=KN_dz+\frac{KN_s}{c}\left[3-e^{-y}\left(3+2y+\frac{y^2}{2}\right)\right].$$

To confirm the bracket, differentiate it with respect to $y$. The exponential contributes $e^{-y}(3+2y+y^2/2)$ and the polynomial contributes $-e^{-y}(2+y)$. Their sum is $e^{-y}(1+y+y^2/2)$, which is $S_c$. The bracket also vanishes at $y=0$, as required.

The contribution of the gas levels off at $3KN_s/c$, because an electron beyond the whole gas feels no net field from the gas and the positive charge that balances it. In the example this height is 0.211 eV. Beyond it the depletion field keeps the potential rising.

### Stretching one electron's state

Give the chosen electron the trial function with parameter $b$, and hold $c$ fixed. Its energy is

$$L(b;c)=\frac{\hbar^2b^2}{8m}+\int_0^\infty\rho_b(z)V(z)\,dz.$$

A change of $b$ stretches or compresses the state without changing its form. To use this, substitute $x=bz$ in the potential term:

$$\int_0^\infty\rho_b(z)V(z)\,dz=\int_0^\infty\frac{x^2e^{-x}}{2}\,V\!\left(\frac xb\right)dx.$$

Now $b$ appears in the argument of $V$ alone. Since $d(x/b)/db=-x/b^2=-z/b$, the derivative of the right side is $-\langle zV'\rangle/b$, where the average is taken with $\rho_b$. The derivative of the kinetic energy is $2T/b$. Hence

$$\frac{\partial L}{\partial b}=\frac1b\left(2T-\langle zV'\rangle\right).$$

At the stationary point, the tendency of the kinetic energy to spread the state balances the pull of the field. The pull is weighted by $z$, because a stretch moves each part of the state in proportion to its distance from the wall.

### Consistency

The chosen electron is no different from the others, so $c=b$ must hold at the stationary point. It is set after the derivative has been taken. Then

$$\langle zV'\rangle=KN_d\langle z\rangle+KN_s\langle zS\rangle.$$

The first average is $3/b$. The second is

$$\langle zS\rangle=\frac1b\int_0^\infty\frac{x^3e^{-x}}{2}\,e^{-x}\left(1+x+\frac{x^2}{2}\right)dx
=\frac1{2b}\int_0^\infty\left(x^3+x^4+\frac{x^5}{2}\right)e^{-2x}dx.$$

The three terms give $6/16=3/8$, $24/32=3/4$ and $\frac12\times120/64=15/16$. Their sum is $33/16$, so $\langle zS\rangle=33/(32b)$. The condition $2T=\langle zV'\rangle$ becomes

$$\frac{\hbar^2b^2}{4m}=\frac{3KN_d}{b}+\frac{33KN_s}{32b}=\frac{3K}{b}\left(N_d+\frac{11}{32}N_s\right).$$

Multiplication by $4mb/\hbar^2$ gives

$$b^3=\frac{12mK}{\hbar^2}\left(N_d+\frac{11}{32}N_s\right),$$

the same result as before.

The point is a local minimum of $L$ in the frozen potential. Differentiating the potential term a second time gives $(2\langle zV'\rangle+\langle z^2V''\rangle)/b^2$. Here $V''=-KN_s\rho$, since $S'=-\rho$, and

$$\langle z^2\rho\rangle=\frac1b\int_0^\infty\frac{x^6}{4}e^{-2x}dx=\frac{45}{32b}.$$

The curvature at $c=b$ is therefore

$$\frac{\partial^2L}{\partial b^2}=\frac{\hbar^2}{4m}+\frac{K}{b^3}\left(6N_d+\frac{66-45}{32}N_s\right),$$

and each term is positive.

This road also gives the fraction a meaning:

$$\frac{11}{32}=\frac{\langle zS\rangle}{\langle z\rangle}.$$

It is the average fraction of the gas lying beyond an electron, weighted by that electron's distance from the wall. Without the weight the average is $\int\rho S\,dz=\frac12$, since $\rho=-S'$ and $S$ falls from 1 to 0. The weight favours distant electrons, which have less of the gas beyond them, and so the result is below one half. The number belongs to the shape of the trial function; another shape would in general give another number.

### What each derivation assumes

Both derivations assume a hard wall, one occupied subband, a uniform depletion field and the same trial function. Both treat the electrons as a smooth charge. They differ in what is varied and in what must be known beforehand.

The first needs an energy for the whole system, with each pair counted once. All electrons change their state together. In return it gives an upper bound: within the one-subband Hartree model, no trial function can have a total energy below that of the best function.

The second needs the mean potential and the requirement of consistency. No factor $1/2$ has to be supplied, because one electron is varied against all the others. By itself it gives a condition on $b$, but no bound on a total energy.

The reason they agree is the symmetry of the interaction. Write

$$J(b,c)=\int_0^\infty S_bS_c\,dz,$$

which is the mean of $\min(z,z')$ for one electron with parameter $b$ and one with parameter $c$. Let $A(b)=T+3KN_d/b$ be the part without electron-electron interaction. Then

$$E(b)=A(b)+\frac{KN_s}{2}J(b,b),\qquad L(b;c)=A(b)+KN_sJ(b,c).$$

The derivative of $J(b,b)$ has two parts, one from each argument. They are equal because $J(b,c)=J(c,b)$. The factor $1/2$ in $E$ therefore leaves one part, which is what the frozen potential gives. This argument does not use the form of the trial function.

It also shows what happens when the subband level itself is minimized. The level at $c=b$ is

$$L(b;b)=A(b)+KN_sJ(b,b)=\frac{\hbar^2b^2}{8m}+\frac{3K}{b}\left(N_d+\frac{11}{16}N_s\right).$$

If $b$ is varied here in both arguments, the electron interaction acts with twice its proper weight, and the fraction becomes $11/16$. The level is the energy of one electron in the field of the others. Summed over the electrons it counts each pair twice, so its minimum is not the state of least total energy.

In the example, the level at the correct $b$ is $0.0786+0.0845+0.1453=0.308$ eV. It exceeds the total energy per electron by 0.0726 eV, half the gas term. Minimizing the level instead gives $b=1.458\ \mathrm{nm^{-1}}$ and a mean distance of 2.06 nm, against 2.34 nm. The total energy hardly shows the difference. At the true minimum, one third of $E$ is kinetic and two thirds electrostatic, so a parameter $r$ times too large gives

$$\frac{E}{E_{\min}}=\frac13\left(r^2+\frac2r\right).$$

With $r=1.458/1.285=1.135$ the excess is 1.7%, while the thickness is wrong by 12%. A small error in energy is thus no assurance of a small error in thickness. The effect on $b$ of using $11/16$ in place of $11/32$ is largest when $N_d\ll N_s$, where $r=2^{1/3}$, and disappears when $N_s\ll N_d$.

### The error of the trial function

The restriction to one parameter can be lifted numerically. The Schrödinger equation for a single subband was solved by finite differences with a step of 0.02 nm on an interval of 30 nm. The potential was rebuilt from the resulting density until the density no longer changed. Wall, charges, mass and permittivity were kept as before.

The total energy is then 0.228 eV per electron, so the trial energy is 3.4% too high relative to this solution. The mean distance is 2.19 nm, and the trial value of 2.34 nm is 7% too large. The root-mean-square width about the mean is 1.05 nm; the trial value $\sqrt3/b=1.35$ nm is 29% too large. The level is 0.301 eV, against 0.308 eV. This solution is still a Hartree result: it removes the error of the trial function and none of the errors of the model.

### Effects outside the model

**Upper subbands.** With two spin states, the Fermi energy above the subband is $\pi\hbar^2N_s/m=0.060$ eV, taking the same mass in the plane. The second level of the numerical potential lies 0.135 eV above the first, so one subband is occupied at zero temperature. Filling the 15 lowest levels by Fermi-Dirac statistics, with the potential held fixed, puts 2% of the electrons in upper subbands at 300 K and 7% at 450 K. If the potential is rebuilt from the thermal density, the shares are 2% and 6%; the mean distance then grows by about 2% and 6%, and the root-mean-square width by about 6% and 20%. The single subband also depends on the large depletion charge. With $N_s=10^{13}$ and $N_d=5\times10^{11}\ \mathrm{cm^{-2}}$ the spacing is 0.093 eV and the Fermi energy 0.120 eV, so a second subband fills even at zero temperature and the one-subband model no longer applies.

**Exchange.** For a filled, spin-balanced Fermi disc of radius $k_F=\sqrt{2\pi N_s}$, the exchange energy per electron is

$$\epsilon_x(b)=-\frac{K}{4\pi N_s}\int_0^{2k_F}\left\langle e^{-q|z-z'|}\right\rangle A(q)\,dq.$$

Here $A(q)$ is the overlap area of two such discs displaced by $q$, divided by $4\pi^2$. The average over the trial density accounts for the thickness of the gas. Numerical integration gives $-0.024$ eV at the Hartree value of $b$. Adding $\epsilon_x(b)$ to $E(b)$ and minimizing again raises $b$ by 1.4%. Correlation is not included.

**Nonparabolic band.** In a simple two-band model, the kinetic energy $\epsilon$ obeys $\hbar^2k^2/(2m)=\epsilon(1+\epsilon/E_g)$, where $E_g$ is the gap. Differentiation gives the mass $\hbar^2k\,dk/d\epsilon=m(1+2\epsilon/E_g)$. Take for $\epsilon$ the normal kinetic energy plus half the Fermi energy, 0.109 eV, and a rough gap of 3.4 eV. The mass at this one energy is 6% higher, and using it throughout would raise $b$ by about 2%. The state contains a broad spread of kinetic energies, which a single mean value ignores. Averaging the full $\epsilon(k)$ over the sine components of the trial function raises $b$ by about 5%, and the same kinetic energy in the numerical hard-wall solution lowers the mean distance by about 3%. These are estimates from the dispersion alone, not a solution of the two-band problem.

**Penetration of the wall.** The numerical solution was repeated with flat, thick barriers in place of the hard wall. Mass and permittivity were the same on both sides, and the balancing positive charge lay at the interface. For a barrier of 1.8 eV, roughly that of aluminium nitride, less than 1% of the electrons lie inside it. The mean position nevertheless moves from 2.19 to 1.85 nm. The wave function enters the barrier as $e^{\kappa z}$, with $\kappa=\sqrt{2m(U-E_0)}/\hbar$ for barrier height $U$ and level $E_0$. Its straight-line continuation from the interface reaches zero at $-1/\kappa$, as if a hard wall stood there. With the hard-wall level, $E_0\approx0.30$ eV, this length is 0.36 nm, close to the shift of 0.34 nm. For a barrier of 0.5 eV, in the range of an alloy barrier, 6% of the electrons lie inside and the mean position is 1.48 nm. The same estimate would give 0.98 nm against a shift of 0.71 nm, so it is too rough for so low a barrier. Among other things, it leaves out that the level falls when the hard wall is replaced, which makes $1/\kappa$ shorter: with the actual level of 0.22 eV it is 0.82 nm, still above the shift. The barrier mainly displaces the gas. The root-mean-square width grows by only 0.5% for the high barrier and 5% for the low one. The equal masses are a simplification: a barrier mass 1.6 times the channel mass, with $\psi'/m$ continuous, moves the mean position for 1.8 eV to 1.78 nm.

### Beside a real channel

The mass and permittivity are rough values for gallium nitride. The electron density is on the low side: channels with about $10^{13}\ \mathrm{cm^{-2}}$ are typical of power and radio-frequency transistors. The depletion charge stands for a buffer with many acceptors and would be too large for a lightly doped one. With an acceptor density $N_A=1.2\times10^{17}\ \mathrm{cm^{-3}}$, it bends the band by $KN_d^2/(2N_A)=3.0$ eV, which is near the gap, as a p-type buffer requires. The field at the wall, $e(N_s+N_d)/\varepsilon$, is 1.3 MV/cm, below a rough breakdown field of 3 MV/cm; the field along the channel of a working device is not part of the model. Among the effects sized here, replacing the hard wall changes the mean distance from the interface most. At fixed charges, replacing it lowers the mean distance by 15% for the high barrier and 32% for the low one, relative to the numerical hard-wall solution. Both changes exceed the 12% by which the fractions $11/32$ and $11/16$ differ in mean distance, but they are mostly a displacement and leave the width of the gas almost unchanged. For parameters like these, with one subband occupied, the closed formula gives the correct weight of the electron density within its model, but the absolute position of the gas needs at least a finite barrier.

Numbers in the example were calculated in double precision.
